# Area Conservation and Perimeter Loss in Planar Surface Diffusion: verification in Python

```python
# RESULT UNDER TEST: a smooth closed planar curve moving with outward normal
# speed V = B * d2(kappa)/ds2 keeps its signed area A, and its perimeter L obeys
# dL/dt = -B * closed integral of (d kappa/ds)^2 ds.
# s: arclength, kappa: curvature (positive on a counterclockwise circle),
# B = D_s*nu*gamma*Omega^2/(kT): surface-diffusion coefficient (nm^4/s),
# D_s: surface diffusivity, nu: surface site density, gamma: surface energy,
# Omega: atomic volume. Planar points are complex numbers x + i*y.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp


def derivative_matrix(n):
    """Fourier derivative on n (odd) equally spaced points of a 2*pi period."""
    j = np.arange(n)
    d = j[:, None] - j[None, :]
    s = np.sin(np.pi * d / n)
    np.fill_diagonal(s, 1.0)
    m = 0.5 * (-1.0) ** d / s
    np.fill_diagonal(m, 0.0)
    return m


N = 201
u = 2 * np.pi * np.arange(N) / N
du = 2 * np.pi / N
D = derivative_matrix(N)


def perimeter(z):
    return du * np.sum(np.abs(D @ z))


def area(z):
    return 0.5 * du * np.sum(np.imag(np.conj(z) * (D @ z)))


def geometry(z):
    """metric |dz/du|, outward normal, curvature"""
    z1 = D @ z
    g = np.abs(z1)
    return g, -1j * z1 / g, np.imag(np.conj(z1) * (D @ z1)) / g**3


def variation(functional, z, velocity):
    """rate of a functional when the points really move with this velocity"""
    h = 1e-5 / np.max(np.abs(velocity))
    return (functional(z + h * velocity) - functional(z - h * velocity)) / (2 * h)


# ---- general laws on a nonconvex curve and on an unequal figure-eight
bean = (1 + 0.25 * np.cos(2 * u) + 0.05 * np.sin(3 * u)) * np.exp(1j * u)
eight = 2 * np.cos(u) + 1j * (np.sin(2 * u) + 0.4 * np.sin(u))
print("Dimensionless tests (B = 1, M = 1)")
for name, z, turns in (("nonconvex", bean, 1), ("figure-eight", eight, 0)):
    g, normal, kappa = geometry(z)
    ds = g * du
    V = 0.7 + np.cos(u + 0.3) + 0.5 * np.sin(3 * u)
    T = np.sin(2 * u + 0.4) + 0.3
    moving = V * normal + T * 1j * normal
    assert abs(variation(perimeter, z, moving) - np.sum(kappa * V * ds)) < 1e-5
    assert abs(variation(area, z, moving) - np.sum(V * ds)) < 1e-5
    kappa_s = D @ kappa / g
    V = D @ kappa_s / g
    rate_L = variation(perimeter, z, V * normal)
    rate_A = variation(area, z, V * normal)
    law = -np.sum(kappa_s**2 * ds)
    traffic = np.sum(np.abs(V) * ds)
    assert abs(rate_L / law - 1) < 1e-5
    assert abs(rate_A) < 1e-6 * traffic
    control = variation(area, z, -kappa * normal)
    assert abs(control + 2 * np.pi * turns) < 1e-5
    print(f"{name}: min, max curvature = {kappa.min():.3f}, {kappa.max():.3f}")
    print(f"  dL/dt moved curve, law = {rate_L:.5f}, {law:.5f}")
    print(f"  |dA/dt| / integral |V| ds = {abs(rate_A) / traffic:.1e}")
    print(f"  dA/dt if V = -M kappa: {control:.5f}")

# ---- energy per added atom: narrow bump gives the local curvature
g, normal, kappa = geometry(bean)
site = 13
ratios = []
for width in (0.10, 0.05):
    bump = np.exp(-(1 - np.cos(u - u[site])) / width**2)
    ratios.append(variation(perimeter, bean, bump * normal)
                  / variation(area, bean, bump * normal))
narrow_limit = (4 * ratios[1] - ratios[0]) / 3
assert abs(narrow_limit - kappa[site]) < 0.02 * np.max(np.abs(kappa))
print(f"Bump dL/dA (narrow limit), curvature = "
      f"{narrow_limit:.4f}, {kappa[site]:.4f}")

# ---- decay rates of small waves on the unit circle
small = 1e-4
for m in (2, 3, 5):
    g, normal, kappa = geometry((1 + small * np.cos(m * u)) * np.exp(1j * u))
    V = D @ (D @ kappa / g) / g
    decay = -2 * np.mean(V * np.cos(m * u)) / small
    assert abs(decay / (m**2 * (m**2 - 1)) - 1) < 1e-4
    print(f"Circle mode {m}: decay rate = {decay:.4f} B/R^4")

# ---- anisotropic surface energy 1 + e*cos(4*phi), phi = normal angle
aniso = 0.05


def surface_energy(z):
    g, normal, _ = geometry(z)
    return du * np.sum(g * (1 + aniso * np.real(normal**4)))


g, normal, kappa = geometry(bean)
potential = (1 - 15 * aniso * np.real(normal**4)) * kappa
slope = D @ potential / g
V = D @ slope / g
assert abs(variation(surface_energy, bean, V * normal)
           / (-np.sum(slope**2 * g) * du) - 1) < 1e-5
assert abs(variation(area, bean, V * normal)) < 1e-6 * np.sum(np.abs(V) * g) * du
wulff = (1 + aniso * np.cos(4 * u) - 4j * aniso * np.sin(4 * u)) * np.exp(1j * u)
g, normal, kappa = geometry(wulff)
assert np.max(np.abs((1 - 15 * aniso * np.real(normal**4)) * kappa - 1)) < 1e-7
wulff_ratio = perimeter(wulff) / np.sqrt(4 * np.pi * area(wulff))

# ---- axial waves on a round beam of unit radius, full axisymmetric geometry
wavenumbers = np.arange(0.20, 1.201, 0.01)
growth = []
for k in wavenumbers:
    r = 1 + small * np.cos(u)
    r1 = k * (D @ r)
    w = np.sqrt(1 + r1**2)
    K = 1 / (r * w) - k * (D @ r1) / w**3
    r_t = k * (D @ (r / w * k * (D @ K))) / r
    growth.append(2 * np.mean(r_t * np.cos(u)) / small)
growth = np.array(growth)
assert np.max(np.abs(growth - wavenumbers**2 * (1 - wavenumbers**2))) < 1e-5

# ---- silicon beam annealed in hydrogen; rough typical material values
temperature = 1273.0          # K
gamma_SI = 1.2                # J/m^2
omega = 0.020                 # nm^3
site_density = 7.0            # 1/nm^2
diffusivity_cm = 1e-8         # cm^2/s
vapour_torr = 1e-8            # Torr, silicon vapour
mass_number = 28.0            # atomic mass units
end_time = 60.0               # s
kT = const.k * temperature / const.e
gamma = gamma_SI / const.e * 1e-18
B = diffusivity_cm * 1e14 * site_density * gamma * omega**2 / kT


def beam(v):
    return (90 * np.cos(v) - 10 * np.cos(3 * v)
            + 1j * (45 * np.sin(v) + 5 * np.sin(3 * v)))


def beam_slope(v):
    return (-90 * np.sin(v) + 30 * np.sin(3 * v)
            + 1j * (45 * np.cos(v) + 15 * np.cos(3 * v)))


def evolve(n, times):
    """Polar radius r(angle); the beam repeats after half a turn."""
    angle = np.pi * np.arange(n) / n
    d = 2 * derivative_matrix(n)
    weight = 2 * np.pi / n
    v = np.arctan2(2 * np.sin(angle), np.cos(angle))
    for _ in range(50):
        z = beam(v)
        turn = np.imag(np.conj(z) * beam_slope(v)) / np.abs(z)**2
        v = v - np.angle(z * np.exp(-1j * angle)) / turn
    z = beam(v)
    assert np.max(np.abs(np.angle(z * np.exp(-1j * angle)))) < 1e-11

    def rhs(t, y):
        r = y[:-1]
        r1 = d @ r
        g = np.sqrt(r**2 + r1**2)
        kappa = (r**2 + 2 * r1**2 - r * (d @ r1)) / g**3
        k1 = d @ kappa
        V = B * ((d @ k1) / g**2 - k1 * (d @ g) / g**3)
        loss_rate = B * weight * np.sum(k1**2 / g, axis=0)
        return np.concatenate((V * g / r, [loss_rate]))

    def jacobian(t, y):
        h = 1e-5
        step = h * np.eye(n + 1)
        return (rhs(t, y[:, None] + step) - rhs(t, y[:, None] - step)) / (2 * h)

    run = solve_ivp(rhs, (0, times[-1]), np.append(np.abs(z), 0.0),
                    method="Radau", t_eval=times, jac=jacobian,
                    vectorized=True, rtol=1e-9, atol=1e-9)
    assert run.success
    rows = []
    for y in run.y.T:
        r = y[:-1]
        coefficient = np.fft.fft(r) / n
        order = np.fft.fftfreq(n, 1 / n)
        r_top = np.real(np.sum(coefficient * np.cos(np.pi * order)))
        rows.append([weight * np.sum(np.sqrt(r**2 + (d @ r)**2)),
                     0.5 * weight * np.sum(r**2), y[-1],
                     rhs(0, y)[-1], 2 * r[0], 2 * r_top])
    return np.array(rows)


times = np.array([0, 0.1, 0.5, 2, 5, 10, 20, 30, end_time])
fine = evolve(121, times)
coarse = evolve(81, times)
L, A, loss, rate = fine[:, 0], fine[:, 1], fine[:, 2], fine[:, 3]
outline = beam(u)
A0, L0 = area(outline), perimeter(outline)
R = np.sqrt(A0 / np.pi)
L_circle = 2 * np.pi * R
g, normal, kappa = geometry(outline)
kappa_s = D @ kappa / g
rate0 = B * np.sum(kappa_s**2 * g) * du
area_drift = np.max(np.abs(A / A0 - 1))
budget_error = np.max(np.abs(L0 - L - loss))
mesh_shift = np.max(np.abs(L - coarse[:, 0]))
assert area_drift < 1e-6
assert budget_error < 1e-4
assert mesh_shift < 1e-3
assert abs(rate[0] / rate0 - 1) < 1e-4
assert np.all(np.diff(L) < 0) and abs(L[-1] - L_circle) < 1e-3
late_rate = np.log((L[6] - L_circle) / (L[7] - L_circle)) / (times[7] - times[6])
assert abs(late_rate / (24 * B / R**4) - 1) < 0.02

print("Silicon beam: rough inputs")
print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"gamma = {gamma_SI:.2f} J/m^2 = {gamma:.4f} eV/nm^2")
print(f"Omega = {omega:.3f} nm^3, nu = {site_density:.1f} nm^-2")
print(f"D_s = {diffusivity_cm:.1e} cm^2/s = {diffusivity_cm * 1e14:.1e} nm^2/s")
print(f"B = {B:.4e} nm^4/s")
print(f"Initial area = {A0:.3f} nm^2, perimeter = {L0:.4f} nm")
print(f"Equal-area circle: R = {R:.4f} nm, perimeter = {L_circle:.4f} nm")
print(f"Largest curvature = {kappa.max():.5f} nm^-1")
print(f"Initial integral kappa_s^2 ds = {rate0 / B:.5e} nm^-3")
print(f"Initial -dL/dt = {rate0:.4f} nm/s")
print("t(s)  L(nm)  A(nm^2)  loss(nm)  -dL/dt(nm/s)  width  height(nm)")
for t, row in zip(times, fine):
    print(f"{t:4.1f} {row[0]:9.4f} {row[1]:10.3f} {row[2]:8.4f} "
          f"{row[3]:10.3e} {row[4]:8.3f} {row[5]:8.3f}")
print(f"Largest relative area drift = {area_drift:.1e}")
print(f"Largest perimeter-budget error = {budget_error:.1e} nm")
print(f"Perimeter shift, 81 to 121 mesh points = {mesh_shift:.1e} nm")
print(f"Late excess decay: run, 24B/R^4 = {late_rate:.5f}, {24 * B / R**4:.5f} 1/s")

# ---- sizes of neglected effects
pressure = vapour_torr * const.torr
mass = mass_number * const.atomic_mass
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * temperature) * 1e-18
recession = flux * omega * end_time
print("Neglected effects")
print(f"Si vapour {vapour_torr:.0e} Torr: recession in {end_time:.0f} s = "
      f"{recession:.4f} nm")
print(f"  area lost by evaporation = {100 * recession * L_circle / A0:.3f} %")
print(f"Largest Omega*gamma*kappa/kT = {omega * gamma * kappa.max() / kT:.4f}")
for e in (aniso, -aniso):
    potential = (1 - 15 * e * np.real(normal**4)) * kappa
    changed = B * np.sum(kappa_s * (D @ potential)) * du
    print(f"Anisotropy {e:+.2f}: initial -dL/dt = {changed:.3f} nm/s")
print(f"Wulff end perimeter = {wulff_ratio * L_circle:.3f} nm "
      f"({100 * (wulff_ratio - 1):.2f} % above circle)")
best = np.argmax(growth)
print(f"Axial break-up: wavelength = {2 * np.pi * R / wavenumbers[best]:.1f} nm, "
      f"e-fold time = {R**4 / (B * growth[best]):.1f} s")
print(f"Linear mode-2 e-fold decay time R^4/(12B) = {R**4 / (12 * B):.3f} s")
print("success")
```

It prints:

```
Dimensionless tests (B = 1, M = 1)
nonconvex: min, max curvature = -1.528, 1.546
  dL/dt moved curve, law = -34.73805, -34.73805
  |dA/dt| / integral |V| ds = 3.1e-10
  dA/dt if V = -M kappa: -6.28319
figure-eight: min, max curvature = -2.701, 2.201
  dL/dt moved curve, law = -50.24412, -50.24412
  |dA/dt| / integral |V| ds = 1.6e-10
  dA/dt if V = -M kappa: -0.00000
Bump dL/dA (narrow limit), curvature = 1.5231, 1.5232
Circle mode 2: decay rate = 12.0000 B/R^4
Circle mode 3: decay rate = 72.0000 B/R^4
Circle mode 5: decay rate = 599.9999 B/R^4
Silicon beam: rough inputs
T = 1273 K, kT = 0.10970 eV
gamma = 1.20 J/m^2 = 7.4898 eV/nm^2
Omega = 0.020 nm^3, nu = 7.0 nm^-2
D_s = 1.0e-08 cm^2/s = 1.0e+06 nm^2/s
B = 1.9117e+05 nm^4/s
Initial area = 12252.211 nm^2, perimeter = 439.5458 nm
Equal-area circle: R = 62.4500 nm, perimeter = 392.3848 nm
Largest curvature = 0.07660 nm^-1
Initial integral kappa_s^2 ds = 2.42917e-03 nm^-3
Initial -dL/dt = 464.3924 nm/s
t(s)  L(nm)  A(nm^2)  loss(nm)  -dL/dt(nm/s)  width  height(nm)
 0.0  439.5458  12252.211   0.0000  4.644e+02  160.000   80.000
 0.1  431.2811  12252.211   8.2648  3.041e+01  165.108   79.742
 0.5  426.0255  12252.211  13.5203  8.803e+00  167.763   82.446
 2.0  415.9829  12252.211  23.5630  5.664e+00  162.348   90.722
 5.0  403.3056  12252.211  36.2403  2.960e+00  149.884  101.482
10.0  395.0145  12252.211  44.5313  7.729e-01  136.910  113.263
20.0  392.5168  12252.211  47.0290  3.978e-02  127.555  122.264
30.0  392.3913  12252.211  47.1546  1.953e-03  125.486  124.315
60.0  392.3848  12252.211  47.1611  2.293e-07  124.906  124.894
Largest relative area drift = 4.8e-11
Largest perimeter-budget error = 3.4e-08 nm
Perimeter shift, 81 to 121 mesh points = 3.6e-08 nm
Late excess decay: run, 24B/R^4 = 0.30153, 0.30165 1/s
Neglected effects
Si vapour 1e-08 Torr: recession in 60 s = 0.0223 nm
  area lost by evaporation = 0.072 %
Largest Omega*gamma*kappa/kT = 0.1046
Anisotropy +0.05: initial -dL/dt = 957.584 nm/s
Anisotropy -0.05: initial -dL/dt = -28.799 nm/s
Wulff end perimeter = 396.116 nm (0.95 % above circle)
Axial break-up: wavelength = 552.7 nm, e-fold time = 318.3 s
Linear mode-2 e-fold decay time R^4/(12B) = 6.630 s
success
```
